**Student:** An implant leaves a thin damaged layer on an oxide film, and HF etches the film isotropically. Isotropic etching makes circles. Why should the window wall be a straight bevel?

**Lecturer:** Fix a model first. In cross-section, $x$ runs along the surface and $y$ is depth. An inert mask covers $x>0$. Under it lies a damaged layer of zero thickness, which etches sideways from $x=0$ at speed $v_s$, starting at $t=0$. The film etches isotropically at $v_b<v_s$ and is thicker than $v_bt$. Both speeds are constant.

Now let the etchant enter the film at just two sites, $x=0$ and $x=a$. They open at times $0$ and $a/v_s$, so for $t>a/v_s$ they have carved half-discs of radii

$$r_0=v_bt,\qquad r_1=v_b\left(t-\frac{a}{v_s}\right).$$

**Student:** Two circles are still no wall.

**Lecturer:** Take their common tangent. A line at angle $\theta$ to the surface is $x\sin\theta+y\cos\theta=p$. Its distances from the sites are $p$ and $p-a\sin\theta$. Equating these to the radii gives $p=v_bt$ and

$$\sin\theta=\frac{r_0-r_1}{a}=\frac{v_b}{v_s}.$$

Spacing and time both cancel.

**Student:** I expected $\tan\theta$: depth $v_bt$ over undercut $v_st$.

**Lecturer:** The line does meet the surface at $x=v_st$. But $v_bt$ is its perpendicular distance from the mask edge, so the undercut is the hypotenuse.

**Student:** Still, the etched boundary isn't your line. A cusp of oxide survives between the circles.

**Lecturer:** Then calculate it. Put $\bar r=(r_0+r_1)/2$ and take $\bar r>a/2$, so that the circles cross. Solving $x^2+y^2=r_0^2$ together with $(x-a)^2+y^2=r_1^2$ gives

$$x_c=r_0\sin\theta+\frac a2\cos^2\theta,\qquad y_c=\cos\theta\sqrt{\bar r^2-\frac{a^2}{4}}.$$

The cusp's distance from the line is

$$g=r_0-x_c\sin\theta-y_c\cos\theta=\cos^2\theta\left(\bar r-\sqrt{\bar r^2-\frac{a^2}{4}}\right),$$

which vanishes as $a^2\cos^2\theta/(8\bar r)$ when $a\to0$.

**Student:** Give me numbers.

**Lecturer:** Assume $v_b=2$ nm/s, $v_s=5$ nm/s and $a=200$ nm, and etch for 100 s. The model's radii are 200 nm and 120 nm, its angle is 23.6°, and $g$ is 29.5 nm. With an assumed spacing of 20 nm instead, $g$ drops to 0.214 nm at the same angle.

**Student:** But the layer opens every site. Couldn't one of them break through your line?

**Lecturer:** That is the general statement, so let's prove it. A film point $(x,y)$ with $x\ge0$ is reached through the site $s\ge0$ at time

$$T(s)=\frac{s}{v_s}+\frac{\sqrt{(x-s)^2+y^2}}{v_b}.$$

Sites in the open window start together with the mask edge and lie farther away, so they arrive later than it does. A vector is at least as long as its projection on $(\sin\theta,\cos\theta)$. With $\sin\theta=v_b/v_s$, therefore,

$$v_bT\ge s\sin\theta+(x-s)\sin\theta+y\cos\theta=x\sin\theta+y\cos\theta.$$

Nothing beyond the line is etched by time $t$. Equality holds at $s=x-y\tan\theta$, an available site when $x\ge y\tan\theta$, so that part of the line is reached. For $0\le x<y\tan\theta$, $T$ increases with $s$, and the wall is the arc of radius $r_0$ about the mask edge.

**Student:** So how much of the wall is straight?

**Lecturer:** The stretch from the tip at $x=v_st$, here 500 nm, down to depth $v_bt\cos\theta$, here 183 nm. It lies on the very line that the two sites gave, with $\sin\theta=v_b/v_s$.